# The Bohm criterion does not fix separate N⁺ and N₂⁺ speeds: test program

```python
"""Bohm equality for a plasma with N+ (1) and N2+ (2) does not fix both speeds.

Result under test: a1*c1^2/v1^2 + a2*c2^2/v2^2 = 1 at the sheath edge, where
a_j = ion share of density, c_j = sqrt(Te/m_j), v_j = ion speed. Separate
speeds v_j=c_j and a common speed both obey it; transport selects the pair.
Scaled units: Te = 1, mass of N+ = 1, c1 = 1, centre density = 1.
chi is the potential drop from the plasma in units of Te/e.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, dblquad
from scipy.optimize import brentq, fsolve, newton
from scipy.special import erf, wofz

# Rough inputs for a low-pressure nitriding plasma
Te_eV, Ti_eV = 3.0, 0.05
pressure_mTorr, gas_K = 10.0, 400.0
half_gap = 0.05                    # m
centre_density = 5e16              # m^-3
edge_density = 1e16                # m^-3, for the direct comparison
share = np.array([0.30, 0.70])     # density shares at the edge
cross_section = np.array([5e-19, 8e-19])  # m^2, ion-neutral drag
mass_SI = 14.007 * const.atomic_mass
mass = np.array([1.0, 2.0])
reduced = mass[0] * mass[1] / mass.sum()
c_ion = 1 / np.sqrt(mass)
speed_unit = np.sqrt(Te_eV * const.e / mass_SI)
km = speed_unit / 1000
production = share * c_ion / np.sum(share * c_ion)


def bohm_sum(a, v):
    return np.sum(a / (mass * v**2))


def sheath_charge(a, v, chi):
    """Ion minus electron density from flux and energy conservation."""
    ions = sum(a[j] * v[j] / np.sqrt(v[j]**2 + 2 * chi / mass[j])
               for j in range(2))
    return ions - np.exp(-chi)


def wave_speeds(a, v, screening=1.0):
    """Phase speeds of cold-ion waves from the linearised fluid equations."""
    matrix = np.zeros((4, 4))
    for j in range(2):
        matrix[j, j] = v[j]
        matrix[j, j + 2] = a[j]
        matrix[j + 2, j + 2] = v[j]
        matrix[j + 2, :2] = 1 / (mass[j] * screening)
    return np.linalg.eigvals(matrix)


# The marginal family and its sheath
common = np.max(wave_speeds(share, np.zeros(2)).real)
assert abs(common - np.sqrt(np.sum(share / mass))) < 1e-7
chi_grid = np.geomspace(1e-3, 50, 3000)
family = []
for v1 in (0.70, common, 1.0, 1.3):
    v2 = np.sqrt(share[1] / mass[1] / (1 - share[0] / v1**2))
    pair = np.array([v1, v2])
    family.append(pair)
    assert np.min(sheath_charge(share, pair, chi_grid)) > 0
    assert np.min(sheath_charge(share, 0.97 * pair, chi_grid)) < 0
    assert np.min(abs(wave_speeds(share, pair))) < 1e-6
assert np.allclose(family[1], common, atol=1e-7)
assert np.allclose(family[2], c_ion, atol=1e-12)


def presheath(nu, coupling, mfp=(np.inf, np.inf)):
    """March raw conservation laws in chi until the electric field diverges.

    Ions are born at rest at rates nu*production*n_e. coupling(relative speed)
    is the ion-ion rate coefficient; mfp holds ion-neutral mean free paths.
    """
    k_start = coupling(0.0)

    def slope2(a):
        return nu * production[1] / (1 - nu * production[0] / a)

    def balance(a):
        b = slope2(a)
        return (2 * mass[0] * a**2 - 2 * mass[1] * b**2
                + reduced * k_start * (a - b))

    a1 = brentq(balance, nu, 50 * nu, xtol=1e-15)
    a2 = slope2(a1)
    n_start = nu * production / np.array([a1, a2])
    field_slope = 2 * a1**2 + reduced * k_start * n_start[1] * (a1 - a2)
    chi_start = 1e-6
    x_start = np.sqrt(2 * chi_start / field_slope)

    def rates(chi, state):
        x, n1, n2, v1, v2 = state
        source = nu * production * (n1 + n2)
        friction = reduced * coupling(abs(v1 - v2)) * n1 * n2 * (v1 - v2)
        loss1 = friction + n1 * v1**2 / mfp[0] + v1 * source[0]
        loss2 = (-friction + mass[1] * n2 * v2**2 / mfp[1]
                 + mass[1] * v2 * source[1])
        matrix = np.array([
            [-source[0], v1, 0, n1, 0],
            [-source[1], 0, v2, 0, n2],
            [loss1, 0, 0, n1 * v1, 0],
            [loss2, 0, 0, 0, mass[1] * n2 * v2],
            [0, 1, 1, 0, 0]])
        return np.linalg.solve(matrix, [0, 0, n1, n2, -(n1 + n2)])

    def field_diverges(chi, state):
        return rates(chi, state)[0]

    field_diverges.terminal = True
    field_diverges.direction = -1
    start = [x_start, *n_start, a1 * x_start, a2 * x_start]
    answer = solve_ivp(rates, (chi_start, 20), start, method="LSODA",
                       rtol=1e-8, atol=1e-11, events=field_diverges)
    assert answer.success and len(answer.t_events[0]) == 1
    x, n1, n2, v1, v2 = answer.y_events[0][0]
    density = n1 + n2
    result = dict(x=x, n=density, a=np.array([n1, n2]) / density,
                  v=np.array([v1, v2]))
    result["sum"] = bohm_sum(result["a"], result["v"])
    assert abs(result["sum"] - 1) < 1e-5
    assert abs(density - np.exp(-answer.t_events[0][0])) < 1e-5
    flux_ratio = n1 * v1 / (n2 * v2)
    assert abs(flux_ratio / (production[0] / production[1]) - 1) < 1e-4
    return result


# Constant friction, strength in units of total production frequency
strengths = [0.0, 1.0, 10.0, 100.0, 1e3, 1e6]
friction_runs = [presheath(1.0, lambda dv, k=k: k) for k in strengths]
for run in friction_runs:
    momentum = run["n"] * (1 + np.sum(run["a"] * mass * run["v"]**2))
    assert abs(momentum - 1) < 1e-4
free = friction_runs[0]
assert np.allclose(free["v"], c_ion, atol=1e-4)
assert np.allclose(free["a"], share, atol=1e-4)
assert abs(free["n"] - 0.5) < 1e-4
free_length = (np.pi / 2 - 1) / np.sum(production / c_ion)
assert abs(free["x"] - free_length) < 1e-4

# Strong-friction limit from conservation through a thin layer
mean_mass = np.sum(production * mass)
locked_speed = 1 / np.sqrt(mean_mass)
common_locked_mix = np.sqrt(np.sum(production / mass))


def layer_end(v):
    momentum = np.sum(production * (mass * v + 1 / v))
    upstream = mean_mass * locked_speed + 1 / locked_speed
    edge = np.sum(production / v * (1 / (mass * v**2) - 1))
    return [momentum - upstream, edge]


strong_limit, _, flag, _ = fsolve(
    layer_end, common_locked_mix * np.array([1.01, 0.99]), full_output=True)
assert flag == 1 and strong_limit[0] > strong_limit[1]
errors = [np.max(abs(r["v"] - strong_limit)) for r in friction_runs]
assert errors[-1] < 0.004 and errors[-1] < errors[-2] < errors[0]

# Neutral drag alone: equal paths keep separate Bohm speeds
equal_drag = presheath(0.3, lambda dv: 0.0, (0.1, 0.1))
assert np.allclose(equal_drag["v"], c_ion, atol=1e-4)


def drag_shape(X):
    """Maxwellian Coulomb-drag factor divided by X cubed."""
    if X < 0.01:
        return 4 / (3 * np.sqrt(np.pi)) * (1 - 0.6 * X**2)
    return (erf(X) - 2 * X * np.exp(-X**2) / np.sqrt(np.pi)) / X**3


# Average the cold-beam force over a Gaussian of relative velocities
drift = 1.5
average, _ = dblquad(
    lambda u, c: c * np.exp(-(u*u - 2*u*c*drift + drift**2) / 2)
    / np.sqrt(2 * np.pi), -1, 1, 0, 12)
X_test = drift / np.sqrt(2)
assert abs(average - drag_shape(X_test) * X_test**3 / drift**2) < 1e-7

debye = np.sqrt(const.epsilon_0 * Te_eV / (centre_density * const.e))
closest = const.e / (4 * np.pi * const.epsilon_0 * 3 * Ti_eV)
coulomb_log = np.log(debye / closest)
reduced_SI = reduced * mass_SI
thermal = np.sqrt(2 * Ti_eV * const.e / reduced_SI)
coefficient = (const.e**4 * coulomb_log /
               (4 * np.pi * const.epsilon_0**2 * reduced_SI**2 * thermal**3))


def coulomb_rate(dv, density):
    """Ion-ion rate in units c1/half_gap at the stated centre density."""
    shape = drag_shape(dv * speed_unit / thermal)
    return coefficient * shape * density * half_gap / speed_unit


gas_density = (pressure_mTorr * 1e-3 * const.torr / (const.k * gas_K))
neutral_path = 1 / (gas_density * cross_section)
scaled_path = neutral_path / half_gap


def fit_gap(coupling):
    nu = brentq(lambda f: presheath(f, coupling, scaled_path)["x"] - 1,
                0.03, 0.9, xtol=1e-6)
    return presheath(nu, coupling, scaled_path), nu


drag_run, drag_nu = fit_gap(lambda dv: 0.0)
mixed_run, mixed_nu = fit_gap(lambda dv: coulomb_rate(dv, centre_density))
dense_run, dense_nu = fit_gap(
    lambda dv: coulomb_rate(dv, 10 * centre_density))
assert drag_run["v"][0] > c_ion[0] and drag_run["v"][1] < c_ion[1]
gaps = [r["v"][0] - r["v"][1] for r in (drag_run, mixed_run, dense_run)]
assert gaps[0] > gaps[1] > gaps[2]


def warm_response(u, a, v, Ti):
    """Maxwellian ion response; a wave obeys response = 1+(k*Debye)^2."""
    total = 0
    for j in range(2):
        zeta = (u - v[j]) / np.sqrt(2 * Ti / mass[j])
        plasma_Z = 1j * np.sqrt(np.pi) * wofz(zeta)
        total = total - a[j] / Ti * (1 + zeta * plasma_Z)
    return total


def growing_waves(a, v, Ti, screening=1.0):
    """Count roots with imaginary phase speed above 0.003 c1."""
    u = np.linspace(-10, 10, 60001) + 0.003j
    angle = np.unwrap(np.angle(warm_response(u, a, v, Ti) - screening))
    return int(round((angle[-1] - angle[0]) / (2 * np.pi)))


def threshold_temperature(screening):
    roots = wave_speeds(share, c_ion, screening)
    u = roots[np.argmax(roots.imag)]
    assert u.imag > 0.01
    for Ti in np.geomspace(0.001, 0.5, 600) / Te_eV:
        u = newton(lambda z: warm_response(z, share, c_ion, Ti) - screening, u)
        if u.imag < 0:
            return Ti
    raise AssertionError("no stability threshold found")


thresholds = []
for screening in (1.0, 2.0):
    critical = threshold_temperature(screening)
    thresholds.append(critical * Te_eV)
    assert growing_waves(share, c_ion, 0.7 * critical, screening) == 1
    assert growing_waves(share, c_ion, 1.3 * critical, screening) == 0

# Worked numbers
print(f"Te {Te_eV:.1f} eV; Ti {Ti_eV:.2f} eV; gas {gas_K:.0f} K")
print(f"pressure {pressure_mTorr:.0f} mTorr; half-gap {half_gap*100:.0f} cm")
print(f"centre density {centre_density/1e6:.1e} cm^-3")
print(f"edge density for direct comparison {edge_density/1e6:.1e} cm^-3")
print(f"edge density shares N+, N2+: {share[0]:.2f}, {share[1]:.2f}")
print(f"production shares N+, N2+: {production[0]:.4f}, {production[1]:.4f}")
print(f"c1, c2, common speed: {km:.3f}, {c_ion[1]*km:.3f}, "
      f"{common*km:.3f} km/s")
print("Marginal family: N+ speed, N2+ speed (km/s), Bohm sum")
for pair in family:
    print(f"  {pair[0]*km:.3f}, {pair[1]*km:.3f}, "
          f"{bohm_sum(share, pair):.6f}")
electron_speed = np.sqrt(8 * Te_eV * const.e / (np.pi * const.m_e))
for label, pair in (("separate", family[2]), ("common", family[1])):
    flux = edge_density * share * pair * speed_unit
    drop = Te_eV * np.log(edge_density * electron_speed / (4 * flux.sum()))
    entry = 0.5 * mass * pair**2 * Te_eV
    print(f"{label}: ion flux {flux.sum()/1e4:.3e} cm^-2 s^-1; "
          f"N+ flux share {flux[0]/flux.sum():.4f}")
    print(f"  N atoms carried by ions {(flux[0]+2*flux[1])/1e4:.3e} cm^-2 s^-1")
    print(f"  edge energies N+, N2+: {entry[0]:.3f}, {entry[1]:.3f} eV")
    print(f"  floating sheath drop {drop:.2f} V; impact energies "
          f"{drop+entry[0]:.2f}, {drop+entry[1]:.2f} eV")
    print(f"  electron Boltzmann factor at wall {np.exp(-drop/Te_eV):.4f}")
print("Friction/production: v1/c1, v2/c1, N+ share, n_edge/n0, Bohm sum")
for k, run in zip(strengths, friction_runs):
    print(f"  {k:.0e}: {run['v'][0]:.4f}, {run['v'][1]:.4f}, "
          f"{run['a'][0]:.4f}, {run['n']:.4f}, {run['sum']:.6f}")
print(f"strong-friction limit v1/c1, v2/c1: {strong_limit[0]:.4f}, "
      f"{strong_limit[1]:.4f}")
print(f"locked-fluid and common Bohm speed/c1 at production mix: "
      f"{locked_speed:.4f}, {common_locked_mix:.4f}")
print(f"drag cross sections N+, N2+: {cross_section[0]*1e4:.1e}, "
      f"{cross_section[1]*1e4:.1e} cm^2")
print(f"neutral paths N+, N2+: {neutral_path[0]*1e3:.2f}, "
      f"{neutral_path[1]*1e3:.2f} mm")
print(f"Coulomb logarithm {coulomb_log:.2f}; centre ion-ion rate "
      f"{coulomb_rate(0, centre_density)*speed_unit/half_gap:.2e} s^-1")
for label, run, nu in (("drag only", drag_run, drag_nu),
                       ("drag+Coulomb", mixed_run, mixed_nu),
                       ("same, 10x density", dense_run, dense_nu)):
    print(f"{label}: N+, N2+ speeds {run['v'][0]*km:.3f}, "
          f"{run['v'][1]*km:.3f} km/s; Bohm sum {run['sum']:.6f}")
    print(f"  N+ density share {run['a'][0]:.4f}; n_edge/n0 {run['n']:.4f}; "
          f"production rate {nu*speed_unit/half_gap:.2e} s^-1")
    count = growing_waves(run["a"], run["v"], Ti_eV / Te_eV)
    print(f"  long waves growing faster than 0.003 k*c1: {count}")
print(f"two-stream threshold Ti for separate speeds, k*Debye=0 and 1: "
      f"{thresholds[0]:.4f}, {thresholds[1]:.4f} eV")
print(f"warm-ion speed shift (adiabatic index 3): "
      f"{100*(np.sqrt(1+3*Ti_eV/Te_eV)-1):.2f} percent")
print(f"centre Debye length {debye*1e3:.4f} mm; Debye/shorter neutral path "
      f"{debye/neutral_path.min():.4f}")
print("finished without a failed check")
```

Printed output:

```
Te 3.0 eV; Ti 0.05 eV; gas 400 K
pressure 10 mTorr; half-gap 5 cm
centre density 5.0e+10 cm^-3
edge density for direct comparison 1.0e+10 cm^-3
edge density shares N+, N2+: 0.30, 0.70
production shares N+, N2+: 0.3774, 0.6226
c1, c2, common speed: 4.546, 3.214, 3.665 km/s
Marginal family: N+ speed, N2+ speed (km/s), Bohm sum
  3.182, 4.319, 1.000000
  3.665, 3.665, 1.000000
  4.546, 3.214, 1.000000
  5.910, 2.965, 1.000000
separate: ion flux 3.614e+15 cm^-2 s^-1; N+ flux share 0.3774
  N atoms carried by ions 5.864e+15 cm^-2 s^-1
  edge energies N+, N2+: 1.500, 1.500 eV
  floating sheath drop 13.15 V; impact energies 14.65, 14.65 eV
  electron Boltzmann factor at wall 0.0125
common: ion flux 3.665e+15 cm^-2 s^-1; N+ flux share 0.3000
  N atoms carried by ions 6.231e+15 cm^-2 s^-1
  edge energies N+, N2+: 0.975, 1.950 eV
  floating sheath drop 13.11 V; impact energies 14.09, 15.06 eV
  electron Boltzmann factor at wall 0.0126
Friction/production: v1/c1, v2/c1, N+ share, n_edge/n0, Bohm sum
  0e+00: 1.0000, 0.7071, 0.3000, 0.5000, 1.000000
  1e+00: 0.9917, 0.7097, 0.3025, 0.5000, 1.000000
  1e+01: 0.9500, 0.7255, 0.3164, 0.4987, 1.000000
  1e+02: 0.8843, 0.7653, 0.3441, 0.4908, 1.000000
  1e+03: 0.8511, 0.7988, 0.3626, 0.4817, 1.000000
  1e+06: 0.8357, 0.8203, 0.3730, 0.4752, 1.000000
strong-friction limit v1/c1, v2/c1: 0.8354, 0.8208
locked-fluid and common Bohm speed/c1 at production mix: 0.7850, 0.8299
drag cross sections N+, N2+: 5.0e-15, 8.0e-15 cm^2
neutral paths N+, N2+: 8.28, 5.18 mm
Coulomb logarithm 8.70; centre ion-ion rate 8.67e+05 s^-1
drag only: N+, N2+ speeds 4.833, 3.144 km/s; Bohm sum 1.000000
  N+ density share 0.2828; n_edge/n0 0.2921; production rate 2.46e+04 s^-1
  long waves growing faster than 0.003 k*c1: 1
drag+Coulomb: N+, N2+ speeds 4.748, 3.162 km/s; Bohm sum 1.000000
  N+ density share 0.2875; n_edge/n0 0.2913; production rate 2.45e+04 s^-1
  long waves growing faster than 0.003 k*c1: 1
same, 10x density: N+, N2+ speeds 4.384, 3.271 km/s; Bohm sum 1.000000
  N+ density share 0.3114; n_edge/n0 0.2882; production rate 2.43e+04 s^-1
  long waves growing faster than 0.003 k*c1: 0
two-stream threshold Ti for separate speeds, k*Debye=0 and 1: 0.0554, 0.0532 eV
warm-ion speed shift (adiabatic index 3): 2.47 percent
centre Debye length 0.0576 mm; Debye/shorter neutral path 0.0111
finished without a failed check
```
